**Klein tunnelling through a square barrier in graphene**

For $H=\hbar v(\sigma_x\hat k_x+\sigma_y\hat k_y)+V(x)$ with $V=V_0$ on $0<x<D$, an electron of energy $E>0$ at incidence angle $\phi$ is transmitted with probability $T=1/[1+(k_yu/k_x)^2\sin^2(qD)/q^2]$, where $\varepsilon=E/\hbar v$, $u=V_0/\hbar v$, $k_x=\varepsilon\cos\phi$, $k_y=\varepsilon\sin\phi$ and $q^2=(\varepsilon-u)^2-k_y^2$. At $\phi=0$, $T=1$ for any scalar $V(x)$, because $[\sigma_x,H]=2i\hbar vk_y\sigma_z$ vanishes there. The program asserts the commutator, the plane-wave spinors and the solution of the four matching equations symbolically, and it asserts the amplitudes $\tau$ and $r$ and this $T$ against numerical integration of the Dirac equation for real, zero and imaginary $q$. The equivalent form of $T$ in terms of the incidence and refraction angles is asserted for real nonzero $q$, and $T$ is also compared in the second valley. It further asserts the resonances at $qD=n\pi$, the small-angle and high-barrier limits, $T=1$ with the predicted phase for an irregular potential at normal incidence, the formula for a gap term $\Delta\sigma_z$, the $w^2$ effect of edges rounded over a width $w$, and convergence of a honeycomb tight-binding chain of bond length $a$ (as $a$ at oblique and $a^2$ at normal incidence). For $v=10^8$ cm/s, $E=100$ meV and $D=100$ nm the output shows $T=0.804$ at $30^\circ$ and resonances at $23.2^\circ$ and $57.5^\circ$ for $V_0=250$ meV, and a critical angle of $30^\circ$ with $T=1.1\times10^{-7}$ at $45^\circ$ for $V_0=150$ meV. A gap term of 50 meV lowers $T(0)$ to 0.972, and the lattice with $a=0.1418$ nm gives $1-T(0)=8.4\times10^{-4}$ and $T=0.888$ at $30^\circ$.

## Check in Python

```python
# Klein tunnelling through a square barrier in graphene.
# H = hv (sx kx + sy ky) + V(x), V = V0 on 0<x<D, energy E>0, incidence angle phi.
# eps=E/hv, u=V0/hv, epsb=eps-u, kx=eps cos phi, ky=eps sin phi, q^2=epsb^2-ky^2.
# Claims (tau = transmitted amplitude at x=D, r = reflected amplitude at x=0):
#   1/tau = cos qD - i (eps epsb - ky^2) sin(qD)/(kx q)
#   r = -tau e^{i phi} (ky u/kx) sin(qD)/q,   T = 1/(1+(ky u/kx)^2 sin^2(qD)/q^2)
#   T=1 at phi=0 for any V(x) since [sx,H]=2i hv ky sz; a gap term Delta*sz spoils it.
# Energies in meV, lengths in nm.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm

v_cm_s = 1.0e8
hv = (sc.hbar*1e7)*v_cm_s/(sc.e*1e4)*1e7   # erg cm -> meV nm
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.array([[1, 0], [0, -1]], complex)
rad = np.radians

# ---- symbolic tests ----
def is_zero(e):
    return sp.expand(sp.numer(sp.together(e))) == 0

x, kys, hs = sp.symbols('x k_y h', real=True)
SX, SY, SZ = sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]), sp.diag(1, -1)
Vs = sp.Function('V')(x)
chi = sp.Matrix([sp.Function('f')(x), sp.Function('g')(x)])
Hop = lambda c: hs*(-sp.I*SX*c.diff(x) + kys*SY*c) + Vs*c
comm = SX*Hop(chi) - Hop(SX*chi) - 2*sp.I*hs*kys*SZ*chi
assert all(sp.expand(c) == 0 for c in comm)
# rational parameters w=e^{i phi}, y=(q+i ky)/epsb, z=e^{iqD} enforce both dispersion relations
w, y, z, e0, r_, a_, b_, tau_ = sp.symbols('w y z e0 r a b tau')
KX, KY = e0*(w + 1/w)/2, e0*(w - 1/w)/(2*sp.I)
EB = e0*(w - 1/w)/(y - 1/y)
Q = EB*(y + 1/y)/2
bp, bm, ap, am = w, -1/w, y, -1/y
for k, en, s in ((KX, e0, bp), (-KX, e0, bm), (Q, EB, ap), (-Q, EB, am)):
    vec = sp.Matrix([1, s])
    assert is_zero(s - (k + sp.I*KY)/en)
    assert all(is_zero(c) for c in (k*SX + KY*SY)*vec - en*vec)
sol = sp.solve([1 + r_ - a_ - b_, bp + r_*bm - a_*ap - b_*am, a_*z + b_/z - tau_,
                a_*ap*z + b_*am/z - tau_*bp], [r_, a_, b_, tau_], dict=True)[0]
C, S = (z + 1/z)/2, (z - 1/z)/(2*sp.I)
assert is_zero(1/sol[tau_] - (C - sp.I*(e0*EB - KY**2)*S/(KX*Q)))
assert is_zero(sol[r_]/sol[tau_] + w*KY*(e0 - EB)*S/(KX*Q))
assert is_zero(sol[a_]*z/sol[tau_] - (bp - am)/(ap - am))
assert is_zero(sol[b_]/z/sol[tau_] - (ap - bp)/(ap - am))
assert is_zero((e0*EB - KY**2)**2 - KX**2*Q**2 - KY**2*(e0 - EB)**2)

# ---- closed formulas ----
def formula(E, V0, D, phi):
    eps, u = E/hv, V0/hv
    kx, ky = eps*np.cos(phi), eps*np.sin(phi)
    q = np.sqrt(complex((eps - u)**2 - ky**2))
    sq = D*np.sinc(q*D/np.pi)
    tau = 1/(np.cos(q*D) - 1j*(eps*(eps - u) - ky**2)*sq/kx)
    r = -tau*np.exp(1j*phi)*ky*u/kx*sq
    return tau, r, 1/(1 + (ky*u/kx)**2*(sq**2).real), q

def T_angle_form(E, V0, D, phi):
    th = np.arcsin(E*np.sin(phi)/abs(E - V0))
    qD = abs(E - V0)/hv*np.cos(th)*D
    c2 = (np.cos(phi)*np.cos(th))**2
    return c2/(c2*np.cos(qD)**2 + (1 - np.sign(E - V0)*np.sin(phi)*np.sin(th))**2*np.sin(qD)**2)

# ---- direct integration of the Dirac equation, from right to left ----
def leads(E, phi, valley=1):
    c, s = np.cos(phi), np.sin(phi)
    return np.array([[1, 1], [valley*c + 1j*s, -valley*c + 1j*s]])

def integrate(E, phi, V, pts, steps=None, gap=0.0, valley=1):
    W = leads(E, phi, valley)
    A = 1j*valley*sx
    B = A @ (E/hv*np.sin(phi)*sy + gap/hv*sz)
    rhs = lambda xx, p: ((E - V(xx))/hv*A - B) @ p
    p = W[:, 0].copy()
    for i in range(len(pts) - 1, 0, -1):
        p = solve_ivp(rhs, (pts[i], pts[i-1]), p, method='DOP853', rtol=1e-11, atol=1e-13,
                      max_step=(np.inf if steps is None else steps[i-1])).y[:, -1]
    cin, cref = np.linalg.solve(W, p)
    return 1/cin, cref/cin

square = lambda E, V0, D, phi, **kw: integrate(E, phi, lambda xx: V0, [0.0, D], **kw)
E, D, VA, VB = 100.0, 100.0, 250.0, 150.0
for V0, degs in ((VA, (0, 30, 60, -40)), (VB, (0, 20, 30, 45)), (40.0, (25, 50)),
                 (-80.0, (35,)), (E, (0, 15))):
    for d in degs:
        tau, r, T, q = formula(E, V0, D, rad(d))
        tn, rn = square(E, V0, D, rad(d))
        assert abs(tn/tau - 1) < 1e-7 and abs(rn - r) < 1e-7
        assert abs(abs(tn)**2/T - 1) < 1e-7 and abs(abs(tn)**2 + abs(rn)**2 - 1) < 1e-7
        if q.real > 1e-4:
            assert abs(T_angle_form(E, V0, D, rad(d)) - abs(tn)**2) < 1e-7
for V0 in (VA, VB):   # second valley
    assert abs(abs(square(E, V0, D, rad(25), valley=-1)[0])**2 - formula(E, V0, D, rad(25))[2]) < 1e-7

eps, uA, ebA = E/hv, VA/hv, (E - VA)/hv
small = 0.01
R_small = abs(square(E, VA, D, small)[1])**2
assert abs(R_small/(small**2*(uA/ebA)**2*np.sin(ebA*D)**2) - 1) < 5e-3   # next order ~1e-3
# high barrier by matrix exponential; corrections are of order E/V0 = 1e-4
Vbig, ph = 1e6, rad(50)
Mbig = 1j*sx @ ((E - Vbig)/hv*np.eye(2) - eps*np.sin(ph)*sy)
Wl = leads(E, ph)
Tbig = 1/abs(np.linalg.solve(Wl, expm(-Mbig*1.0) @ Wl[:, 0])[0])**2
qbig = formula(E, Vbig, 1.0, ph)[3].real
assert abs(Tbig - np.cos(ph)**2/(1 - np.cos(qbig)**2*np.sin(ph)**2)) < 1e-3

print(f"v = {v_cm_s:.1e} cm/s, hbar v = {hv:.2f} meV nm")
print(f"E = {E:.0f} meV, D = {D:.0f} nm, eps = {eps:.5f} 1/nm, wavelength = {2*np.pi/eps:.2f} nm")
print(f"A: V0 = {VA:.0f} meV, u = {uA:.5f} 1/nm, eps' = {ebA:.5f} 1/nm")
print("A: phi(deg) ky(1/nm) q(1/nm) qD(rad) theta(deg) T")
for d in (0, 10, 20, 30, 45, 60, 75):
    _, _, T, q = formula(E, VA, D, rad(d))
    ky = eps*np.sin(rad(d))
    print(f"   {d:3d} {ky:.5f} {q.real:.5f} {q.real*D:.4f} {np.degrees(np.arcsin(ky/abs(ebA))):.3f} {T:.5f}")
tau, r, T, q = formula(E, VA, D, rad(30))
kx, ky = eps*np.cos(rad(30)), eps*np.sin(rad(30))
print(f"A 30 deg: kx = {kx:.5f} 1/nm, ky u/(kx q) = {ky*uA/(kx*q.real):.5f}")
print(f"A 30 deg: sin qD = {np.sin(q.real*D):.5f}, cos qD = {np.cos(q.real*D):.5f}")
print(f"A 30 deg: (eps eps' - ky^2)/(kx q) = {(eps*ebA - ky**2)/(kx*q.real):.5f}")
print(f"A 30 deg: tau = {tau:.5f}, r = {r:.5f}, R = {abs(r)**2:.5f}")
print(f"A 30 deg: T from integration = {abs(square(E, VA, D, rad(30))[0])**2:.5f}")
for n in range(1, 20):
    s2 = (ebA**2 - (n*np.pi/D)**2)/eps**2
    if 0 < s2 < 1:
        pn = np.arcsin(np.sqrt(s2))
        assert abs(square(E, VA, D, pn)[1]) < 1e-7 < abs(square(E, VA, D, pn + 0.05)[1])
        print(f"A resonance n = {n}: phi = {np.degrees(pn):.3f} deg")
print(f"A phi = {small} rad: R = {R_small:.4e}")
# inner amplitudes at normal incidence from the matching system
qn = abs(ebA); zz = np.exp(1j*qn*D); al = qn/ebA
Mm = np.array([[1, -1, -1, 0], [-1, -al, al, 0], [0, zz, 1/zz, -1], [0, al*zz, -al/zz, -1]])
r0, a0, b0, t0_ = np.linalg.solve(Mm, np.array([-1, -1, 0, 0], complex))
assert abs(a0) < 1e-12 and abs(r0) < 1e-12 and abs(t0_ - np.exp(1j*ebA*D)) < 1e-12
print(f"A 0 deg: |r| = {abs(r0):.3f}, |a| = {abs(a0):.3f}, |b| = {abs(b0):.3f}, eps' D = {ebA*D:.4f} rad")

phc = np.arcsin(abs(E - VB)/E)
print(f"B: V0 = {VB:.0f} meV, u = {VB/hv:.5f} 1/nm, eps' = {(E-VB)/hv:.5f} 1/nm, phi_c = {np.degrees(phc):.2f} deg")
for d in (0, 20, 30):
    print(f"B {d} deg: T = {formula(E, VB, D, rad(d))[2]:.5f}")
_, _, T, q = formula(E, VB, D, rad(45))
print(f"B 45 deg: kappa = {q.imag:.5f} 1/nm, kappa D = {q.imag*D:.4f}, T = {T:.4e}")

# ---- irregular potential ----
Virr = lambda xx: 300*np.sin(np.pi*xx/D)**2 - 120*np.exp(-((xx - 70)/5)**2)
tn, rn = integrate(E, 0.0, Virr, [0, 50, 70, D])
phase = quad(lambda xx: (E - Virr(xx))/hv, 0, D, points=[70], epsabs=1e-12)[0]
assert abs(rn) < 1e-8 and abs(tn - np.exp(1j*phase)) < 1e-7
to, ro = integrate(E, rad(10), Virr, [0, 50, 70, D])
assert abs(ro)**2 > 1e-3 and abs(abs(to)**2 + abs(ro)**2 - 1) < 1e-7
print("irregular V = 300 sin^2(pi x/D) - 120 exp(-((x-70)/5)^2) meV, x in nm")
print(f"irregular: T(0 deg) = {abs(tn)**2:.8f}, phase = {phase:.4f} rad, T(10 deg) = {abs(to)**2:.5f}")

# ---- gap term inside the barrier, normal incidence ----
for gap in (50.0, 200.0):
    p = np.sqrt(complex(ebA**2 - (gap/hv)**2))
    Tg = 1/(1 + (gap/hv)**2*((np.sin(p*D)/p)**2).real)
    Tn = abs(square(E, VA, D, 0.0, gap=gap)[0])**2
    assert abs(Tn/Tg - 1) < 1e-6 and Tn < 0.99
    print(f"gap {gap:.0f} meV: mu = {gap/hv:.5f} 1/nm, p = {p:.5f} 1/nm, T(0 deg) = {Tg:.4e}")

# ---- smoothed edges ----
def smooth_error(wd):
    V = lambda xx: 0.5*VA*(np.tanh(xx/wd) - np.tanh((xx - D)/wd))
    pts, st = [-20*wd, 20*wd, D - 20*wd, D + 20*wd], [wd/2, np.inf, wd/2]
    return max(abs(abs(integrate(E, rad(d), V, pts, st)[0])**2 - formula(E, VA, D, rad(d))[2])
               for d in (30, 45))
e1, e2 = smooth_error(0.2), smooth_error(0.1)
assert e2 < 5e-3 and 3.5 < e1/e2 < 4.5
print(f"tanh edges, max |dT| at 30,45 deg: w=0.2 nm {e1:.3e}, w=0.1 nm {e2:.3e}")

# ---- honeycomb lattice, barrier edges along the zigzag direction, N cells wide ----
def T_lattice(N, V0, phi):
    a = D/(1.5*N)
    t1 = 2*hv/(3*a)
    t2 = 2*t1*np.cos(np.pi/3 + np.sqrt(3)*a*eps*np.sin(phi)/2)
    site = lambda en, hn, hp: np.array([[-en/hn, -hp/hn], [1.0, 0.0]])
    cell = lambda en: site(en, t1, t2) @ site(en, t2, t1)
    lam, vec = np.linalg.eig(cell(E))
    assert abs(abs(lam[0]) - 1) < 1e-9 and abs(lam[0].imag) > 0
    W = np.column_stack([vec[:, 0], vec[:, 0].conj()])
    m = np.linalg.solve(W, np.linalg.matrix_power(cell(E - V0), N) @ W)
    return 1/abs(m[1, 1])**2
N0 = 470
lat_err = lambda N: max(abs(T_lattice(N, VA, rad(d)) - formula(E, VA, D, rad(d))[2]) for d in (15, 30, 45))
l1, l2 = lat_err(128*N0), lat_err(256*N0)
assert l2 < 5e-3 and 1.8 < l1/l2 < 2.2
n1, n2 = 1 - T_lattice(N0, VA, 0.0), 1 - T_lattice(2*N0, VA, 0.0)
assert n1 < 2e-3 and 3.8 < n1/n2 < 4.2
a_l = D/(1.5*N0)
print(f"lattice N = {N0}: a = {a_l:.4f} nm, t0 = {2*hv/(3*a_l):.0f} meV")
print(f"lattice 0 deg: 1-T = {n1:.3e} (N), {n2:.3e} (2N)")
print(f"lattice 30 deg: T = {T_lattice(N0, VA, rad(30)):.4f} (N), {T_lattice(16*N0, VA, rad(30)):.4f} (16N)")
print(f"lattice max |dT| at 15,30,45 deg: {l1:.3e} (128N), {l2:.3e} (256N)")
print("every check passed")
```

It prints:

```
v = 1.0e+08 cm/s, hbar v = 658.21 meV nm
E = 100 meV, D = 100 nm, eps = 0.15193 1/nm, wavelength = 41.36 nm
A: V0 = 250 meV, u = 0.37982 1/nm, eps' = -0.22789 1/nm
A: phi(deg) ky(1/nm) q(1/nm) qD(rad) theta(deg) T
     0 0.00000 0.22789 22.7890 0.000 1.00000
    10 0.02638 0.22636 22.6358 6.648 0.96936
    20 0.05196 0.22189 22.1887 13.180 0.98527
    30 0.07596 0.21486 21.4857 19.471 0.80371
    45 0.10743 0.20098 20.0980 28.126 0.23736
    60 0.13157 0.18607 18.6072 35.264 0.58132
    75 0.14675 0.17435 17.4351 40.087 0.01527
A 30 deg: kx = 0.13157 1/nm, ky u/(kx q) = 1.02062
A 30 deg: sin qD = 0.48421, cos qD = -0.87495
A 30 deg: (eps eps' - ky^2)/(kx q) = -1.42887
A 30 deg: tau = -0.70321-0.55607j, r = 0.16356+0.41175j, R = 0.19629
A 30 deg: T from integration = 0.80371
A resonance n = 6: phi = 57.459 deg
A resonance n = 7: phi = 23.168 deg
A phi = 0.01 rad: R = 1.4221e-04
A 0 deg: |r| = 0.000, |a| = 0.000, |b| = 1.000, eps' D = -22.7890 rad
B: V0 = 150 meV, u = 0.22789 1/nm, eps' = -0.07596 1/nm, phi_c = 30.00 deg
B 0 deg: T = 1.00000
B 20 deg: T = 0.49421
B 30 deg: T = 0.00574
B 45 deg: kappa = 0.07596 1/nm, kappa D = 7.5963, T = 1.1213e-07
irregular V = 300 sin^2(pi x/D) - 120 exp(-((x-70)/5)^2) meV, x in nm
irregular: T(0 deg) = 1.00000000, phase = -5.9806 rad, T(10 deg) = 0.43454
gap 50 meV: mu = 0.07596 1/nm, p = 0.21486+0.00000j 1/nm, T(0 deg) = 9.7153e-01
gap 200 meV: mu = 0.30385 1/nm, p = 0.00000+0.20098j 1/nm, T(0 deg) = 6.1111e-18
tanh edges, max |dT| at 30,45 deg: w=0.2 nm 1.082e-03, w=0.1 nm 2.730e-04
lattice N = 470: a = 0.1418 nm, t0 = 3094 meV
lattice 0 deg: 1-T = 8.403e-04 (N), 2.094e-04 (2N)
lattice 30 deg: T = 0.8876 (N), 0.8085 (16N)
lattice max |dT| at 15,30,45 deg: 5.927e-04 (128N), 2.962e-04 (256N)
every check passed
```
